# Why consecutive electrode potentials do not add, but free energies do: verification in Python

```python
# Result under test: for consecutive reductions with n_i electrons and standard
# potentials E_i, the overall standard potential is sum(n_i E_i)/sum(n_i),
# because free energies -n_i F E_i add. The plain sum of the E_i is wrong.
# Model metal: M3+ + e- -> M2+ (E_upper), M2+ + 2e- -> M (E_lower).
# Potentials are in V against the SHE; activities are dimensionless.
import numpy as np
from scipy.constants import R, physical_constants
from scipy.optimize import brentq, minimize_scalar

F = physical_constants["Faraday constant"][0]
T = 298.15
RT = R * T


def weighted_potential(electrons, potentials):
    return np.dot(electrons, potentials) / np.sum(electrons)


def ln_top_activity(E, electrons, potentials):
    """Climb from the metal (activity 1) with one Nernst equation per step."""
    ln_activity = 0.0
    for n, E0 in zip(reversed(electrons), reversed(potentials)):
        ln_activity += n * F * (E - E0) / RT
    return ln_activity


def coexistence_potential(electrons, potentials):
    """Electrode potential at which the top ion has unit activity."""
    return brentq(ln_top_activity, -10, 10, args=(electrons, potentials),
                  xtol=1e-13)


def predominance_boundaries(E_upper, E_lower):
    """Scan E for changes of the species with lowest free energy."""
    names = ["M", "M2+", "M3+"]
    E = np.linspace(-1.0, 1.2, 220001)
    omega_2 = 2 * F * (E_lower - E)
    omega_3 = omega_2 + F * (E_upper - E)
    best = np.argmin(np.array([np.zeros_like(E), omega_2, omega_3]), axis=0)
    places = np.nonzero(np.diff(best))[0]
    return [(0.5 * (E[k] + E[k + 1]), names[best[k]], names[best[k + 1]])
            for k in places]


# Random chains: separate Nernst equations against the weighted mean
rng = np.random.default_rng(4)
largest_error = 0.0
for trial in range(300):
    count = int(rng.integers(2, 5))
    ns = [int(n) for n in rng.integers(1, 5, count)]
    Es = [float(e) for e in rng.uniform(-3, 3, count)]
    error = abs(coexistence_potential(ns, Es) - weighted_potential(ns, Es))
    largest_error = max(largest_error, error)
assert largest_error < 1e-10

# Closed ideal solution, 1 litre, initially 1 mol M3+ with excess metal.
# Minimize G for 2 M3+ + M -> 3 M2+; the amounts in mol equal the activities.
close_upper, close_lower = 0.05, 0.02
mu_2 = 2 * F * close_lower
mu_3 = mu_2 + F * close_upper


def gibbs_over_RT(extent):
    n3, n2 = 1 - 2 * extent, 3 * extent
    return (n3 * (mu_3 / RT + np.log(n3) - 1)
            + n2 * (mu_2 / RT + np.log(n2) - 1))


fit = minimize_scalar(gibbs_over_RT, bounds=(1e-9, 0.5 - 1e-9),
                      method="bounded", options={"xatol": 1e-11})
a3_eq, a2_eq = 1 - 2 * fit.x, 3 * fit.x
E_from_lower = close_lower + RT / (2 * F) * np.log(a2_eq)
E_from_upper = close_upper + RT / F * np.log(a3_eq / a2_eq)
E13_extracted = E_from_lower - RT / (3 * F) * np.log(a3_eq)
E13_close = weighted_potential([1, 2], [close_upper, close_lower])
K_composition = a2_eq**3 / a3_eq**2
K_potentials = np.exp(2 * F * (close_upper - close_lower) / RT)
# A minimum is located only to about the square root of machine precision
assert abs(E_from_lower - E_from_upper) < 1e-6
assert abs(E13_extracted - E13_close) < 1e-6
assert abs(K_composition / K_potentials - 1) < 1e-5
assert abs(E13_extracted - (close_upper + close_lower)) > 0.01

# Worked example
E_upper, E_lower = 0.80, -0.50
steps, potentials = [1, 2], [E_upper, E_lower]
dG_upper, dG_lower = -1 * F * E_upper, -2 * F * E_lower
dG_total = dG_upper + dG_lower
E13 = -dG_total / (3 * F)
E13_root = coexistence_potential(steps, potentials)
false_sum = E_upper + E_lower
plain_mean = false_sum / 2
assert abs(E13 - E13_root) < 1e-10
assert E13_root < 0 < false_sum
assert abs(plain_mean - E13_root) > 0.1
E_upper_recovered = (3 * E13_root - 2 * E_lower) / 1
assert abs(E_upper_recovered - E_upper) < 1e-9

# Change of reference electrode
shift = 0.20
shifted = [e - shift for e in potentials]
E13_shifted = coexistence_potential(steps, shifted)
assert abs(E13_shifted - (E13_root - shift)) < 1e-10
assert abs(sum(shifted) - (false_sum - 2 * shift)) < 1e-12

# Activities at two coexistence points
log_a2_virtual = 2 * F * (E13_root - E_lower) / RT / np.log(10)
ln_a3_metal = ln_top_activity(E_lower, steps, potentials)
E_direct = E13 + RT / (3 * F) * ln_a3_metal
assert abs(E_direct - E_lower) < 1e-10

# Predominance boundaries for both orders of the potentials
normal = predominance_boundaries(E_upper, E_lower)
swapped = predominance_boundaries(E_lower, E_upper)
E13_swapped = weighted_potential(steps, [E_lower, E_upper])
assert [b[1:] for b in normal] == [("M", "M2+"), ("M2+", "M3+")]
assert abs(normal[0][0] - E_lower) < 2e-5
assert abs(normal[1][0] - E_upper) < 2e-5
assert [b[1:] for b in swapped] == [("M", "M3+")]
assert abs(swapped[0][0] - E13_swapped) < 2e-5

print(f"Temperature: {T:.2f} K")
print(f"Faraday constant: {F:.3f} C/mol")
print(f"Gas constant: {R:.6f} J/(mol K)")
print("Worked example, model metal M")
print(f"E1, M3+ + e- -> M2+: {E_upper:+.2f} V")
print(f"E2, M2+ + 2e- -> M: {E_lower:+.2f} V")
print(f"Free energy of step 1: {dG_upper/1000:+.2f} kJ/mol")
print(f"Free energy of step 2: {dG_lower/1000:+.2f} kJ/mol")
print(f"Free energy of M3+ + 3e- -> M: {dG_total/1000:+.2f} kJ/mol")
print(f"E13 from added free energies: {E13:+.4f} V")
print(f"E13 from the two Nernst equations: {E13_root:+.4f} V")
print(f"False sum E1 + E2: {false_sum:+.4f} V")
print(f"Unweighted mean: {plain_mean:+.4f} V")
print(f"M + 3H+ -> M3+ + 3/2 H2, true: {3*F*E13/1000:+.2f} kJ/mol")
print(f"Same reaction from false sum: {3*F*false_sum/1000:+.2f} kJ/mol")
print(f"E1 recovered from E13 and E2: {E_upper_recovered:+.4f} V")
print("Reference electrode changed")
print(f"New reference lies above SHE by: {shift:.2f} V")
print(f"E13 on new scale: {E13_shifted:+.4f} V")
print(f"False sum on new scale: {sum(shifted):+.4f} V")
print("Activities in equilibrium with metal")
print(f"log10 a(M2+) when a(M3+) = 1: {log_a2_virtual:.2f}")
print(f"log10 a(M3+) when a(M2+) = 1: {ln_a3_metal/np.log(10):.2f}")
print("Predominance boundaries at unit activities")
for E, low, high in normal:
    print(f"Example, {low} / {high}: {E:+.4f} V")
for E, low, high in swapped:
    print(f"E1 and E2 interchanged, {low} / {high}: {E:+.4f} V")
print(f"Weighted formula, interchanged: {E13_swapped:+.4f} V")
print("Gibbs energy minimization, 2M3+ + M -> 3M2+")
print(f"Chosen E1 and E2: {close_upper:+.2f} V, {close_lower:+.2f} V")
print(f"Equilibrium activity of M3+: {a3_eq:.4f}")
print(f"Equilibrium activity of M2+: {a2_eq:.4f}")
print(f"Equilibrium constant from composition: {K_composition:.3f}")
print(f"Equilibrium constant from potentials: {K_potentials:.3f}")
print(f"Common electrode potential: {E_from_lower:+.5f} V")
print(f"E13 extracted from composition: {E13_extracted:+.5f} V")
print(f"E13 from weighted formula: {E13_close:+.5f} V")
print(f"Largest error in 300 random chains: {largest_error:.1e} V")
print("OK")
```

Running it gives:

```
Temperature: 298.15 K
Faraday constant: 96485.332 C/mol
Gas constant: 8.314463 J/(mol K)
Worked example, model metal M
E1, M3+ + e- -> M2+: +0.80 V
E2, M2+ + 2e- -> M: -0.50 V
Free energy of step 1: -77.19 kJ/mol
Free energy of step 2: +96.49 kJ/mol
Free energy of M3+ + 3e- -> M: +19.30 kJ/mol
E13 from added free energies: -0.0667 V
E13 from the two Nernst equations: -0.0667 V
False sum E1 + E2: +0.3000 V
Unweighted mean: +0.1500 V
M + 3H+ -> M3+ + 3/2 H2, true: -19.30 kJ/mol
Same reaction from false sum: +86.84 kJ/mol
E1 recovered from E13 and E2: +0.8000 V
Reference electrode changed
New reference lies above SHE by: 0.20 V
E13 on new scale: -0.2667 V
False sum on new scale: -0.1000 V
Activities in equilibrium with metal
log10 a(M2+) when a(M3+) = 1: 14.65
log10 a(M3+) when a(M2+) = 1: -21.97
Predominance boundaries at unit activities
Example, M / M2+: -0.5000 V
Example, M2+ / M3+: +0.8000 V
E1 and E2 interchanged, M / M3+: +0.3667 V
Weighted formula, interchanged: +0.3667 V
Gibbs energy minimization, 2M3+ + M -> 3M2+
Chosen E1 and E2: +0.05 V, +0.02 V
Equilibrium activity of M3+: 0.3203
Equilibrium activity of M2+: 1.0196
Equilibrium constant from composition: 10.333
Equilibrium constant from potentials: 10.333
Common electrode potential: +0.02025 V
E13 extracted from composition: +0.03000 V
E13 from weighted formula: +0.03000 V
Largest error in 300 random chains: 3.6e-15 V
OK
```
